# Short-range limit of the Ziegler-Biersack-Littmark potential: an examination question

**Data and conventions.** Two atoms with nuclear charges $Z_1$ and $Z_2$, a distance $r$ apart, repel each other through the Ziegler-Biersack-Littmark (ZBL) potential

$$V(r)=\frac{K}{r}\,\phi\!\left(\frac ra\right),\qquad K=Z_1Z_2e^2,\qquad a=\frac{0.8854\,a_0}{Z_1^{0.23}+Z_2^{0.23}} .$$

Here $a_0$ is the Bohr radius and $e^2$ is in Gaussian form, standing for $e^2/4\pi\varepsilon_0$ in SI. With $x=r/a$, the screening function is

$$\phi(x)=\sum_{i=1}^{4}c_i\,e^{-b_ix},$$

- $c_i=0.18175,\;0.50986,\;0.28022,\;0.02817$
- $b_i=3.19980,\;0.94229,\;0.40290,\;0.20162$

The nuclei are points, and $V\to0$ as $r\to\infty$. Energies are in keV and lengths in pm, so that $e^2=1.43996$ keV pm.

## Part (a)

*Expand $\phi$ about $x=0$ and find the form of $V$ for $r\ll a$, including the first correction. What property of the coefficients does the result need?*

**Answer.** Each exponential has the series

$$e^{-b_ix}=1-b_ix+\tfrac12b_i^2x^2-\tfrac16b_i^3x^3+\dots$$

Multiply by $c_i$, sum over $i$, and define the moments $S_n=\sum_ic_ib_i^n$:

$$\phi(x)=S_0-S_1x+\frac{S_2}{2}x^2-\frac{S_3}{6}x^3+\dots$$

The zeroth moment is

$$S_0=0.18175+0.50986+0.28022+0.02817=1.00000 .$$

The first moment is

$$S_1=0.58156+0.48044+0.11290+0.00568=1.18058 .$$

The next two coefficients are $S_2/2=1.18012$ and $S_3/6=1.06660$. Nothing in the expansion requires $S_2/2$ to lie so close to $S_1$; they are different moments.

Now multiply by $K/r$ and use $x=r/a$. The linear term of $\phi$ loses its factor $r$:

$$\frac Kr\left(-S_1\frac ra\right)=-S_1\frac Ka .$$

The quadratic term keeps one power of $r$. Hence

$$\boxed{V(r)=\frac{Z_1Z_2e^2}{r}-1.18\,\frac{Z_1Z_2e^2}{a}+\frac{S_2}{2}\,\frac{Kr}{a^2}-\dots}$$

For $r\ll a$ the potential is therefore the bare Coulomb repulsion lowered by the constant $\Delta=S_1K/a$. This is a limiting form, not an identity.

The required property is $S_0=1$. Otherwise a term $(S_0-1)K/r$ remains, and it outgrows the constant as $r\to0$. The rounded set $c_i=0.1818,\,0.5099,\,0.2802,\,0.02817$, used with $b_i=3.2,\,0.9423,\,0.4029,\,0.2016$, has $S_0-1=7.0\times10^{-5}$. With its $S_1=1.18081$, the spurious term equals the constant at

$$\frac ra=\frac{7.0\times10^{-5}}{1.18081}=5.9\times10^{-5}.$$

Part (d) shows that this is inside the nuclei for the pair treated there.

Inserting $a$ shows how the shift depends on the atoms. In hartree, with $a_0=e=1$,

$$\Delta=\frac{1.18058}{0.8854}\,Z_1Z_2\left(Z_1^{0.23}+Z_2^{0.23}\right)=1.333\,Z_1Z_2\left(Z_1^{0.23}+Z_2^{0.23}\right).$$

For two equal atoms it grows as $Z^{2.23}$.

## Part (b)

*Bound the error of the limiting form at any distance. At what $r/a$ has the effective shift $K/r-V(r)$ fallen 10% below $\Delta$?*

**Answer.** For $u\ge0$ let $f(u)=e^{-u}-1+u$. Then $f(0)=0$ and $f'(u)=1-e^{-u}\ge0$, so $f\ge0$. Next let $g(u)=1-u+\frac12u^2-e^{-u}$. Then $g(0)=0$ and $g'(u)=-1+u+e^{-u}=f(u)\ge0$, so $g\ge0$. Together,

$$1-u\;\le\;e^{-u}\;\le\;1-u+\tfrac12u^2 .$$

Put $u=b_ix$, multiply by $c_i$ and sum. The directions of the inequalities survive because every $c_i$ is positive. With $S_0=1$, multiplication by $K/r$ gives

$$0\;\le\;V(r)-\left(\frac Kr-\Delta\right)\;\le\;\frac{S_2}{2}\,\frac{Kr}{a^2}.$$

The limiting form thus never lies above the ZBL potential. It passes through zero at $r=a/S_1=0.85a$ and is negative beyond, whereas $V$ is positive everywhere. It cannot be used there.

For the 10% criterion, the series gives

$$\frac{K/r-V}{\Delta}=\frac{1-\phi(x)}{S_1x}=1-\frac{S_2}{2S_1}x+\frac{S_3}{6S_1}x^2-\dots$$

To first order, $x=0.1\times1.18058/1.18012=0.100$. The next term has the opposite sign and moves the point outwards. Solving with the full $\phi$ gives $x=0.110$.

This criterion concerns the shift alone. The error relative to $V$ itself is smaller, because the Coulomb term dominates at these distances.

## Part (c)

*What force does the constant exert? Explain how it can still matter in a collision.*

**Answer.** Differentiate the expansion of part (a) term by term:

$$F(r)=-\frac{dV}{dr}=\frac{K}{r^2}-\frac{S_2}{2}\,\frac{K}{a^2}+\dots$$

The constant drops out. The first correction to the Coulomb force is independent of $r$, and relative to $K/r^2$ it is $-(S_2/2)(r/a)^2$. At $r=0.1a$ that is $-1.2\%$, whereas the constant lowers the energy there by $S_1x=12\%$ of $K/r$. These are leading terms; with the full $\phi$ the force is reduced by $1.0\%$ and the energy by $10.7\%$.

The constant matters because a collision begins at large $r$, where screening has removed most of the repulsion. Since both $V$ and $K/r$ vanish at infinity,

$$\frac Kr-V(r)=\int_r^\infty\left[\frac{K}{s^2}-F(s)\right]ds\;\longrightarrow\;\Delta\quad(r\to0).$$

So $\Delta$ is the work that the incoming atom is spared, compared with bare nuclei, on its whole way in. Close to the nucleus the atom moves in a nearly Coulomb force field, but with more kinetic energy than bare Coulomb repulsion would have left it.

## Part (d)

*An oxygen ion of energy $E=200$ keV meets an oxygen atom at rest, head-on. Find the closest approach from the limiting form, derive the first correction, and compare with bare Coulomb repulsion. Repeat the comparison for an impact parameter $b=1.0$ pm. Assume classical, elastic motion in $V$.*

**Answer.** For $Z_1=Z_2=8$,

$$K=64\times1.43996=92.158\ \text{keV pm},\qquad a=14.521\ \text{pm},\qquad \frac Ka=6.3465\ \text{keV},$$

$$\Delta=1.18058\times6.3465=7.4925\ \text{keV}\quad(275.3\ \text{hartree}).$$

The rounded coefficients of part (a) would fail at $5.9\times10^{-5}a=9\times10^{-4}$ pm. The two nuclei touch at roughly $0.006$ pm, so the point-charge model has ended before that. At the closest approach found below, the spurious term is 7.5 eV.

*Energy available.* For equal masses $m$ the reduced mass is $m/2$, and the initial relative speed is the ion speed $v$. The energy of relative motion is

$$E_{\rm cm}=\tfrac12\cdot\tfrac m2v^2=\tfrac12E=100\ \text{keV}.$$

In a head-on collision the relative velocity vanishes at the closest approach, so $V(r_{\min})=E_{\rm cm}$.

*Leading result.* With $V\approx K/r-\Delta$,

$$r_0=\frac{K}{E_{\rm cm}+\Delta}=\frac{92.158}{107.4925}=0.8573\ \text{pm}.$$

Bare Coulomb repulsion gives $K/E_{\rm cm}=0.9216$ pm. The shift acts like an addition of 7.5 keV to the collision energy.

*First correction.* Keep the next term of $V$:

$$\frac{K}{r}=E_{\rm cm}+\Delta-\frac{S_2}{2}\frac{Kr}{a^2}.$$

On the right, $E_{\rm cm}+\Delta=K/r_0$, and $r$ may be replaced by $r_0$ in the small term:

$$\frac1r\approx\frac1{r_0}\left[1-\frac{S_2}{2}\left(\frac{r_0}{a}\right)^2\right]
\quad\Rightarrow\quad
r_{\min}\approx r_0\left[1+\frac{S_2}{2}\left(\frac{r_0}{a}\right)^2\right].$$

Here $r_0/a=0.05904$, so the correction is $1.18012\times0.003486=0.41\%$. Solving $V(r_{\min})=E_{\rm cm}$ with the full ZBL function gives $r_{\min}=0.8607$ pm, which is $0.39\%$ above $r_0$. The cubic term of $\phi$ accounts for the difference to within $0.005$ percentage points: it replaces $S_2/2$ by $S_2/2-(S_3/6)(r_0/a)=1.117$, which gives $0.389\%$.

Relative to the full result, bare Coulomb repulsion is wrong by $7.1\%$ and the shifted form by $0.4\%$.

*Off-centre collision.* Angular momentum conservation gives the transverse motion the energy $E_{\rm cm}b^2/r^2$. At the closest approach the radial velocity is zero, so

$$E_{\rm cm}=\frac Kr-\Delta+\frac{E_{\rm cm}b^2}{r^2}.$$

Multiply by $r^2$ and collect terms:

$$(E_{\rm cm}+\Delta)r^2-Kr-E_{\rm cm}b^2=0 .$$

The positive root is

$$r=\frac{K+\sqrt{K^2+4E_{\rm cm}(E_{\rm cm}+\Delta)b^2}}{2(E_{\rm cm}+\Delta)}
=\frac{92.158+226.914}{214.985}=1.484\ \text{pm}.$$

The full potential gives $1.491$ pm, so the shifted form is $0.5\%$ low. Setting $\Delta=0$ gives $1.562$ pm, which is $4.8\%$ high. The shift matters less than in the head-on case because the transverse energy grows as $1/r^2$, faster than the Coulomb energy. A given change of energy then moves the turning point by a smaller fraction.

As a test of the energy argument, Newton's equations were integrated for both atoms in the laboratory frame with the full ZBL force. The smallest separations were $0.86071$ pm for $b=0$ and $1.49102$ pm for $b=1.0$ pm, equal to the energy-balance values in all printed digits.

*Lower energies.* The 10% limit of part (b) lies at $r=1.60$ pm. A head-on collision turns there if

$$E=2V=2\left(\frac{92.158}{1.5995}-0.9\times7.4925\right)\approx102\ \text{keV}.$$

Below about 102 keV, a head-on O–O collision turns back before the effective shift has come within 10% of its limit. Farther out the limiting form degrades quickly:

| $r/a$ | $V$ (keV) | $K/r-\Delta$ (keV) |
|---|---|---|
| 0.10 | 56.66 | 55.97 |
| 0.30 | 15.42 | 13.66 |
| 1.00 | 2.64 | −1.15 |

The error relative to $V$ is $1.2\%$ in the first row and $11\%$ in the second. In the third even the sign is wrong.

## Part (e)

*The ZBL function is one fit for all pairs of atoms. Suppose instead that the electrons follow the nuclei adiabatically. What constant replaces $\Delta$ for two oxygen atoms, and how does the electronic energy approach its limit as $r\to0$? Compare both with ZBL.*

**Answer.** In the adiabatic picture the interaction energy is

$$V_{\rm ad}(r)=\frac Kr+E_{\rm el}(r)-2E({\rm O}),$$

where $E_{\rm el}$ is the energy of all 16 electrons in the field of both nuclei, without the nuclear repulsion. When the nuclei merge, the electrons see a single charge 16, so $E_{\rm el}(0)=E({\rm S})$, the energy of a sulfur atom. The constant subtracted from the Coulomb term is therefore

$$\Delta_{\rm ad}=2E({\rm O})-E({\rm S}).$$

All-electron unrestricted Hartree-Fock (UHF) calculations in the uncontracted cc-pVTZ basis, with triplet states throughout, give $E({\rm O})=-74.8118$ and $E({\rm S})=-397.5094$ hartree. Hence

$$\Delta_{\rm ad}=-149.6236+397.5094=247.886\ \text{hartree}=6.745\ \text{keV}.$$

This is $10\%$ below the ZBL constant. UHF leaves out electron correlation and relativity. In the same basis, a scalar-relativistic treatment changes the constant by $+27$ eV and second-order perturbation theory (MP2) by $-3$ eV. The basis lacks functions for core correlation, so the MP2 value shows only that the change is small, not its sign. Neither closes the gap of about 750 eV to the ZBL value.

*Approach to the limit.* Let the two charges of 8 sit at distance $R=r/2$ from the midpoint. Averaged over directions, the potential of a point charge at distance $R$ is that of a spherical shell: $1/s$ outside and $1/R$ inside, where $s$ is the distance from the midpoint. Only this average acts on a spherical electron density, which is assumed here; the slight asphericity due to sulfur's open 3p shell is neglected. Splitting the charge 16 thus weakens the attraction only for $s<R$. To first order, with a finite electron density $\rho_0$ at the centre,

$$E_{\rm el}(r)-E_{\rm el}(0)\approx16e^2\,4\pi\rho_0\int_0^R s^2\left(\frac1s-\frac1R\right)ds
=16e^2\,4\pi\rho_0\,\frac{R^2}{6}.$$

The approach is quadratic in $r$ at leading order, whereas the ZBL correction $(S_2/2)Kr/a^2$ is linear.

The linear term can be traced to the ZBL charge cloud. Regard $V/(Z_1e)$ as the electrostatic potential of the second atom. Poisson's equation then gives its electron cloud the charge density

$$-\frac{1}{4\pi}\nabla^2\left(\frac{Z_2e\,\phi}{r}\right)=-\frac{Z_2e}{4\pi a^2}\,\frac{\phi''(r/a)}{r}\qquad(r>0).$$

Since $\phi''(0)=S_2$ is not zero, this density diverges as $1/r$ at the nucleus. A real electron density is finite there.

The UHF energy was also computed for the split charges, at $r_{\min}=0.8607$ pm and at half that distance. The rise above the merged limit differs by a factor $3.55$. A linear law would give 2, and a purely quadratic one 4. Part of the reduction from 4 follows from the cusp of the density, $\rho\approx\rho_0(1-2Zs/a_0)$ with $Z=16$. It multiplies the integral by $1-ZR/a_0$, which is $0.870$ at $r_{\min}$ and $0.935$ at half the distance. The ratio becomes $4\times0.870/0.935=3.72$. The cusp is not the whole $r^3$ term: the orbitals also relax, at second order in the perturbation. For one electron and two unit charges the energy in atomic units is $-2+\tfrac83r^2-\tfrac{16}{3}r^3+\dots$; the cusp supplies only half of the $r^3$ term and relaxation the other half. Relaxation lowers the ratio further here too. The second decimal of $3.55$ depends on the basis.

*Effect on the collision.* At $r_{\min}$ the effective shifts are $6.62$ keV (UHF) and $7.07$ keV (ZBL). The split-charge calculation uses basis functions at the midpoint only, so its electronic energy is an upper bound within UHF. With the shift held at $6.62$ keV, the closest approach is

$$\frac{92.158}{106.617}=0.8644\ \text{pm},$$

$0.4\%$ above the ZBL value. The collision energy is so much larger than the shift that a $6\%$ difference in the shift hardly shows.

## Part (f)

*Oxygen is implanted into hot silicon wafers to form a buried oxide layer. Take 200 keV and 870 K as rough typical values. Which assumptions of part (d) affect the closest approach most?*

**Answer.** The collision of part (d) represents an ion that hits an oxygen atom implanted earlier, in the limiting case that the ion still has its full energy. Most of the implanted oxygen lies deeper in the wafer, where an arriving ion has already slowed down. In the wafer the ion also meets silicon atoms, for which $K$, $a$ and the reduced mass differ: at 200 keV the head-on closest approach to silicon is $1.15$ pm in the full ZBL potential. Most encounters are not head-on, and the ion loses energy on its way. This slowing is a large effect: by the time the ion has about 102 keV left, the head-on closest approach has grown from $0.86$ to $1.60$ pm. An impact parameter of only $1.0$ pm at full energy has a similar effect, raising it to $1.49$ pm. The remaining effects, where a size is given, are much smaller:

- **Inelastic loss.** Removing one 1s electron of oxygen costs $0.563$ keV by Koopmans' theorem. If this energy is lost before the turning point, $r_{\min}$ grows by $0.5\%$, which is comparable with the error of the shifted form.
- **Electron response.** The ion moves at $0.71$ atomic units and an oxygen 1s electron at $7.6$ (root mean square). The ion is thus slow compared with the 1s electrons, but this alone does not make their response adiabatic. As the nuclei merge, two of the four 1s electrons become 2p electrons of sulfur, and their level meets the other 2p levels. In an off-centre collision the turning axis can mix these levels. The outer electrons of oxygen move at only 2.2 to 2.6 atomic units (root mean square), about three times the ion's speed, so for them even the comparison of speeds gives much weaker support.
- **Thermal motion.** Let $u$ be the target's thermal velocity along the beam. Then $E_{\rm cm}=\frac14m(v-u)^2$ changes by the fraction $-2u/v$ to first order. With the classical value $u_{\rm rms}=\sqrt{k_BT/m}$ and $v=\sqrt{2E/m}$, the spread is $E_{\rm cm}\sqrt{2k_BT/E}=87$ eV, or $0.09\%$ of $E_{\rm cm}$. The stiff Si–O stretch (about 1100 cm$^{-1}$) lies above $k_BT$ at 870 K, and for motion in that mode zero-point motion raises the spread by roughly a tenth, which leaves it negligible.

The shifted Coulomb form therefore suits the hard, close collisions of an ion near its full energy, and it becomes less accurate as the ion slows down. It does not describe the atomic motion during a later anneal. That takes place at bond distances of order 100 pm, several times $a$, where the limiting form has failed and chemical bonding, absent from the ZBL potential, sets the forces.

The complete numerical output follows this text.

## Values computed for the example and the checks

```
S0, S1 = 1.00000, 1.18058
S2/2, S3/6 = 1.18012, 1.06660
four-digit set: sum c - 1 = 7.0e-05
four-digit set: S1 = 1.18081
e^2 = 1.43996 keV pm
K for O-O = 92.158 keV pm
screening length a = 14.5211 pm
K/a = 6.3465 keV
constant shift S1 K/a = 7.4925 keV
  the same = 275.34 hartree
r/a | r (pm) | V | K/r - shift | difference (keV)
0.01 | 0.1452 | 627.228 | 627.154 | 0.074
0.03 | 0.4356 | 204.275 | 204.056 | 0.219
0.10 | 1.4521 | 56.658 | 55.972 | 0.686
0.30 | 4.3563 | 15.416 | 13.662 | 1.754
1.00 | 14.5211 | 2.643 | -1.146 | 3.789
shift 10 % low at r/a = 0.1101, r = 1.5995 pm
  leading estimate of r/a = 0.1000
  lab energy that reaches it = 101.8 keV
lab energy = 200 keV, E_cm = 100 keV
closest approach, bare Coulomb = 0.92158 pm
closest approach, shifted = 0.85734 pm
closest approach, full ZBL = 0.86071 pm
closest approach, trajectory = 0.86071 pm
r_min/a = 0.05927
bare Coulomb error = 7.07 %
full over shifted, excess = 0.393 %
  next-term formula = 0.411 %
impact parameter = 1.0 pm
  closest approach = 1.49102 pm
  by trajectory = 1.49102 pm
UHF energy of O = -74.8118 hartree
UHF energy of S = -397.5094 hartree
UHF merged-atom shift = 6.7453 keV
  ratio to ZBL constant = 0.9003
  scalar-relativistic change = 26.7 eV
  MP2 correlation change = -2.7 eV
UHF shift at r_min = 6.6174 keV
ZBL shift at r_min = 7.0713 keV
split-charge energy ratio, r to r/2 = 3.554
closest approach with UHF shift = 0.86438 pm
O 1s binding (Koopmans) = 0.5634 keV
  r_min change if lost = 0.53 %
ion speed = 0.710 atomic units
O 1s electron rms speed = 7.633 atomic units
wafer temperature = 870 K
thermal spread of E_cm = 86.6 eV
nuclear contact distance, rough = 0.0060 pm
rounded-set error at r_min = 7.5 eV
```
